**The claim under comment.** A film is held at fixed in-plane size by a rigid substrate. Its grains grow from size $d_0$ to size $d$, and each grain boundary has excess width $\delta a$. The film then carries the tensile stress
$$\sigma = M\,\delta a\left(\frac1{d_0}-\frac1d\right),$$
and growth halts at
$$\frac1{d}=\frac1{d_0}-\frac{\gamma}{M\,\delta a^2},\qquad\text{provided } d_0<\frac{M\,\delta a^2}{\gamma}.$$

**Conventions and premises.**

- The grains are square columns of side $d$ that run through the film thickness $h$, so all boundaries stand perpendicular to the film plane.
- $\delta a>0$ is the extra distance, normal to a boundary, that the boundary adds to a row of lattice planes.
- $\gamma$ is the boundary free energy per area. $\gamma$ and $\delta a$ do not depend on $d$ or on stress.
- $M$ is the biaxial modulus, the ratio of stress to strain under equal in-plane strains with a free top face.
- Tension is positive, strains are small, the film stays elastic, and it is free of stress at $d_0$.
- Temperature is constant, so there is no thermal strain.

---

### Comment 1, on "excess width": why the strain is $\delta a/d$ and not $2\,\delta a/d$

**Problem.** The boundary area per volume of square columns is $2/d$, so the excess volume fraction is $2\,\delta a/d$. Show that the in-plane strain nevertheless contains $\delta a/d$, and derive the stress.

**Solution.** Each column has four side faces of area $dh$, and each face is shared by two columns. The area per volume is therefore
$$\frac{\tfrac12\cdot 4dh}{d^2h}=\frac2d .$$
Half of this area is normal to $x$ and half is normal to $y$. A line along $x$ crosses the first half alone, so it meets one boundary per length $d$.

Take a strip of length $L_0$ along $x$ whose number of lattice planes stays fixed. It holds $L_0/d_0$ boundaries at the start and $L_0/d$ after growth. If it were released from the substrate after growth, its length would be
$$L=L_0\left[1-\delta a\left(\frac1{d_0}-\frac1d\right)\right].$$
The substrate keeps it at $L_0$. The elastic strain is $(L_0-L)/L$, which to first order in $\delta a$ is
$$\varepsilon=\delta a\left(\frac1{d_0}-\frac1d\right).$$
The same holds along $y$. For $d>d_0$ the strain is positive, so the stress $\sigma=M\varepsilon$ is tensile.

---

### Comment 2, on "$M$": which modulus, and why the energy is $M\varepsilon^2$ without a half

**Problem.** A cubic crystal has its (111) plane in the film plane. Find $M$ from $C_{11}$, $C_{12}$ and $C_{44}$, and find the elastic energy per volume.

**Solution.** Let $\varepsilon$ be the in-plane strain and $\varepsilon_n$ the strain along the film normal $(1,1,1)/\sqrt3$. In the cube axes every diagonal component of the strain tensor is $(2\varepsilon+\varepsilon_n)/3$, and every off-diagonal component is $(\varepsilon_n-\varepsilon)/3$. With $K=C_{11}+2C_{12}$ the stress components are
$$\sigma_{ii}=\frac{K(2\varepsilon+\varepsilon_n)}3,\qquad \sigma_{i\neq j}=\frac{2C_{44}(\varepsilon_n-\varepsilon)}3 .$$
The film normal is an eigenvector of this stress tensor, with eigenvalue $\sigma_{ii}+2\sigma_{i\ne j}$. The free top face requires this eigenvalue to vanish:
$$\varepsilon_n=\varepsilon\,\frac{4C_{44}-2K}{K+4C_{44}} .$$
Vectors in the film plane have the eigenvalue $\sigma=\sigma_{ii}-\sigma_{i\ne j}$. With $\sigma_{ii}=-2\sigma_{i\neq j}$ this becomes $\sigma=2C_{44}(\varepsilon-\varepsilon_n)$, hence
$$M_{111}=\frac{6C_{44}(C_{11}+2C_{12})}{C_{11}+2C_{12}+4C_{44}} .$$
Stretching the film by $d\varepsilon$ does the work $\sigma\,d\varepsilon$ per volume along each of two directions. The normal direction adds nothing, because its stress is zero. The elastic energy per volume is
$$\int_0^{\varepsilon}2M\varepsilon'\,d\varepsilon'=M\varepsilon^2 .$$
The factor $\tfrac12$ of uniaxial loading has been cancelled by the two directions.

---

### Comment 3, on "halts growth": the minimum

**Problem.** Write the free energy per volume as a function of $d$, and find where growth stops lowering it.

**Solution.** The boundary term is the area per volume times $\gamma$. Together with the elastic term,
$$u=\frac{2\gamma}{d}+M\,\delta a^2\left(\frac1{d_0}-\frac1d\right)^2 .$$
Use $x=1/d$ as the variable and define the length
$$d_c=\frac{M\,\delta a^2}{\gamma}.$$
Completing the square gives
$$u=M\,\delta a^2\left(x-\frac1{d_0}+\frac1{d_c}\right)^2+\frac{2\gamma}{d_0}-\frac{\gamma^2}{M\,\delta a^2}.$$
This parabola opens upward. Growth starts at $x=1/d_0$, to the right of the vertex, and moves toward smaller $x$, so $u$ falls at first. It stops falling at the vertex,
$$\frac1{d^*}=\frac1{d_0}-\frac1{d_c}.$$
A finite positive $d^*$ requires $d_0<d_c$. If $d_0\ge d_c$, the vertex lies at $x\le0$, and $u$ falls for every finite $d>d_0$.

---

### Comment 4, on the same words: what the boundary feels

**Problem.** Find the free energy released per unit area of boundary removed, and the stress at stagnation.

**Solution.** The boundary area per volume is $A=2x$. Therefore
$$\frac{du}{dA}=\frac12\frac{du}{dx}=\gamma-M\,\delta a^2\left(\frac1{d_0}-\frac1d\right)=\gamma-\sigma\,\delta a .$$
Removing a unit area releases $\gamma$ and costs the work $\sigma\,\delta a$ of closing the gap $\delta a$ against the tension. The two balance at
$$\sigma^*=\frac{\gamma}{\delta a}.$$
The modulus and the initial grain size have dropped out. They determine the grain size at which this stress is reached, not the stress itself.

---

### Comment 5, on "provided": why comparing end states gives the wrong threshold

**Problem.** Someone compares the initial film with a film free of boundaries and declares that growth runs to completion whenever the second has the lower energy. Find the error. Then find the condition for growth to run without a halt up to a finite size $D$.

**Solution.** The initial film has $u(d_0)=2\gamma/d_0$. The film without boundaries has $u(\infty)=M\,\delta a^2/d_0^2$. The difference is
$$u(d_0)-u(\infty)=\frac{2\gamma}{d_0}\left(1-\frac{d_c}{2d_0}\right),$$
which is positive for $d_0>d_c/2$. The comparison thus puts the threshold at half its proper value. For $d_c/2<d_0<d_c$ the boundary-free film does lie below the initial one, but the minimum at $d^*$ lies lower still. Growth halts there, since each further step would raise $u$.

For a finite final size $D$, the released energy $\gamma-\sigma\,\delta a$ must stay positive until $D$ is reached. Because $\sigma$ rises with $d$, this means
$$\frac1{d_0}-\frac1D\le\frac1{d_c}.$$
With equality, the driving force vanishes just at $D$.

---

### Comment 6, on use: a 1 µm plated copper film at room temperature

**Problem.** A copper film of thickness $h=1$ µm self-anneals at room temperature. Assume a (111) texture, $\gamma=$ 0.6 J/m², $\delta a=$ 0.1 nm, an initial grain size $d_0=$ 50 nm, and a final grain size equal to $h$. Does growth stall on the way? What stress results? How large would $\delta a$ have to be for a stall? Repeat the stagnation calculation for an assumed initial size of 3 nm.

**Solution.** The room-temperature elastic constants listed by D. N. Blaschke are $C_{11}=$ 168.3 GPa, $C_{12}=$ 121.2 GPa and $C_{44}=$ 75.7 GPa. Comment 2 gives
$$M_{111}=261\ \text{GPa}.$$

*Stall or not.* The threshold is $d_c=$ 4.36 nm. The initial size of 50 nm is larger, so by Comment 3 the energy falls throughout the growth, and the model film reaches $d=h$ without a stall.

*Stress.* The strain is $\varepsilon=$ 0.00190, and
$$\sigma=M_{111}\,\delta a\left(\frac1{d_0}-\frac1h\right)=497\ \text{MPa}.$$
The force per width that the film exerts on the substrate is $\sigma h=$ 497 N/m. The energies per volume are:

| State | Boundaries (J/m³) | Elastic (J/m³) | Sum (J/m³) |
|---|---|---|---|
| $d=d_0$ | 2.40 × 10⁷ | 0 | 2.40 × 10⁷ |
| $d=h$ | 1.20 × 10⁶ | 9.44 × 10⁵ | 2.14 × 10⁶ |

At the end of growth the tension takes back the fraction $\sigma\,\delta a/\gamma=$ 0.0828 of the energy released per boundary area, which is less than a tenth.

*Excess width needed for a stall.* By Comment 5 with $D=h$, growth halts before $d=h$ if
$$\delta a>\sqrt{\frac{\gamma}{M_{111}\,(1/d_0-1/h)}}=0.348\ \text{nm},$$
which is more than three times the assumed value.

*A finer start.* An initial size of 3 nm lies between $d_c/2$ and $d_c$, the window of Comment 5. Growth now halts at
$$d^*=\left(\frac1{d_0}-\frac1{d_c}\right)^{-1}=9.63\ \text{nm},$$
far short of the film thickness. The stress there is $\gamma/\delta a=$ 6.00 GPa, at a strain of 0.0229.

With the assumed $\gamma$ and $\delta a$, the film that starts at 50 nm therefore ends with coarse grains and a tensile stress, while the film that starts at 3 nm stagnates. Both results belong to the elastic columnar model with these assumed parameters.